**Outgassing from a uniform band of desorption energies**

For sites that are full at the start and desorb by first-order kinetics without return, the program tests $q(t)=(g\,kT/t)\,[e^{-t/\tau_2}-e^{-t/\tau_1}]$. Here $q$ is the outgassing rate per area, $g$ the site density per unit energy, $kT$ the thermal energy, and $\tau_1$ and $\tau_2$ the shortest and longest site lifetimes. It asserts that this formula, the local exponent and the remaining coverage agree with direct integration over the site energies, and that $q$ stays within 1% of $g\,kT/t$ in the predicted window. Further assertions cover a narrow band, non-uniform densities, an energy-dependent attempt frequency and the gas balance of a purged reactor. For the rough model parameters at 400 K, the window runs from 6.4 ms to 218 s. In a perfectly stirred volume without readsorption, purging water to $10^{-5}$ Torr takes 14.3 s with wall release, against 0.46 s for the initial gas alone. With readsorption at unit sticking probability, and with the initial gas left out, the computed rate is 0.77, 0.95 and 0.99 of $g\,kT/t$ at 1, 10 and 100 s.

## Verification by program

```python
"""
Result under test: first-order desorption, without readsorption, from full sites
spread uniformly in activation energy between E_lo and E_hi gives
    q(t) = (g kT / t) * [exp(-k_hi t) - exp(-k_lo t)],
which is close to g kT / t for 1/k_lo << t << 1/k_hi.
Symbols: g = sites per cm2 per eV, kT = thermal energy in eV,
k_lo, k_hi = desorption rates (1/s) at E_lo, E_hi, nu = attempt frequency (1/s),
q = molecules per cm2 per s. Energies in eV, times in s, areas in cm2,
volumes in L, pressures in Torr.
The definition side is an explicit integral over site energies.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import exp1

# Inputs: rough typical values for a water purge in a thermal ALD reactor
T = 400.0
nu = 1e13
E_lo, E_hi = 0.80, 1.40
N0 = 6e14
area, volume, pump = 2000.0, 1.0, 20.0
p_total, p_dose, p_target = 1.0, 0.1, 1e-5
diffusivity = 300.0                 # cm2/s, rough, water in carrier gas at 1 Torr
mass = 18.015 * const.atomic_mass   # water molecule, kg

kT = const.k * T / const.e
width = E_hi - E_lo
g = N0 / width
k_lo, k_hi = nu * np.exp(-E_lo / kT), nu * np.exp(-E_hi / kT)
tau_short, tau_long = 1 / k_lo, 1 / k_hi
torr = const.atm / 760
torr_litre = const.k * T / (torr * 1e-3)   # Torr L per molecule at T

nodes, weights = np.polynomial.legendre.leggauss(400)


def energy_grid(lo, hi):
    return 0.5 * (hi + lo) + 0.5 * (hi - lo) * nodes, 0.5 * (hi - lo) * weights


def rate_by_integral(t, lo=E_lo, hi=E_hi, density=None, attempt=None):
    E, w = energy_grid(lo, hi)
    sites = g if density is None else density(E)
    k = (nu if attempt is None else attempt(E)) * np.exp(-E / kT)
    return np.sum(w * sites * k * np.exp(-k * t))


def coverage_by_integral(t):
    E, w = energy_grid(E_lo, E_hi)
    return np.sum(w * g * np.exp(-nu * np.exp(-E / kT) * t))


def rate_formula(t):
    return g * kT / t * (np.exp(-k_hi * t) - np.exp(-k_lo * t))


def exponent_by_difference(t, **options):
    h = 1e-3
    up = rate_by_integral(t * np.exp(h), **options)
    down = rate_by_integral(t * np.exp(-h), **options)
    return -np.log(up / down) / (2 * h)


def exponent_formula(t):
    a, b = k_hi * t, k_lo * t
    return 1 + (a * np.exp(-a) - b * np.exp(-b)) / (np.exp(-a) - np.exp(-b))


# Closed form, exponent and coverage against the energy integral
for t in np.geomspace(0.01 * tau_short, 5 * tau_long, 60):
    assert abs(rate_by_integral(t) / rate_formula(t) - 1) < 1e-8
    assert abs(exponent_by_difference(t) - exponent_formula(t)) < 1e-4
    N_formula = g * kT * (exp1(k_hi * t) - exp1(k_lo * t))
    assert abs(coverage_by_integral(t) - N_formula) < 1e-8 * N0
for t in (0.1, 1.0, 10.0):
    h = 1e-3 * t
    loss = (coverage_by_integral(t - h) - coverage_by_integral(t + h)) / (2 * h)
    assert abs(loss / rate_by_integral(t) - 1) < 1e-4
q_start = rate_by_integral(0.0)
assert abs(q_start / (g * kT * (k_lo - k_hi)) - 1) < 1e-8
late_ratio = rate_by_integral(4 * tau_long) / rate_by_integral(3 * tau_long)
assert abs(late_ratio - 0.75 * np.exp(-1)) < 1e-6

# Range of times where 1/t holds to one percent
eps = 0.01
t_open, t_close = tau_short * np.log(2 / eps), eps * tau_long / 2
worst = 0.0
for t in np.geomspace(t_open, t_close, 200):
    short = 1 - rate_by_integral(t) * t / (g * kT)
    assert short <= k_hi * t + np.exp(-k_lo * t) + 1e-9
    worst = max(worst, abs(short))
assert worst < eps
assert 1 - rate_by_integral(tau_short) * tau_short / (g * kT) > 0.3
assert 1 - rate_by_integral(tau_long) * tau_long / (g * kT) > 0.5

# Width at which the bound, with eps/2 for each term, guarantees one decade,
# and a narrow band
width_decade = kT * np.log(20 * np.log(2 / eps) / eps)
hi = E_lo + width_decade
for t in np.geomspace(t_open, 10 * t_open, 50):
    assert abs(rate_by_integral(t, hi=hi) * t / (g * kT) - 1) < eps
rho = np.e
peak_formula = rho ** (-1 / (rho - 1)) - rho ** (-rho / (rho - 1))
peak_narrow = max(rate_by_integral(t, hi=E_lo + kT) * t / (g * kT)
                  for t in np.geomspace(0.1 * tau_short, 20 * tau_short, 2000))
assert abs(peak_narrow - peak_formula) < 1e-4

# Logarithmic front and equal release per decade


def front(t):
    return kT * (np.log(nu * t) + np.euler_gamma)


for t in (0.1, 1.0, 10.0, 100.0):
    assert abs(coverage_by_integral(t) - g * (E_hi - front(t))) < 1e-3 * N0
released = coverage_by_integral(1.0) - coverage_by_integral(10.0)
assert abs(released / (g * kT * np.log(10)) - 1) < 1e-3
fall_band = rate_by_integral(10.0) / rate_by_integral(1.0)
fall_single = np.exp(-10.0) / np.exp(-1.0)   # one energy with lifetime 1 s
assert abs(fall_band - 0.1) < 1e-3

# Non-uniform densities: linear (exact apart from band-edge terms) and Gaussian


def linear_density(E):
    return g * (1 + 0.8 * (E - 1.1))


for t in (1.0, 10.0):
    expected = kT / t * linear_density(front(t))
    assert abs(rate_by_integral(t, density=linear_density) / expected - 1) < 2e-3
centre, sigma = 1.10, 0.15


def gaussian_density(E):
    return N0 / (sigma * np.sqrt(2 * np.pi)) * np.exp(-0.5 * ((E - centre) / sigma) ** 2)


gauss_exponent = {}
for t in (1.0, 100.0):
    value = exponent_by_difference(t, lo=0.3, hi=1.9, density=gaussian_density)
    # tolerance covers the curvature of the density across the front
    assert abs(value - (1 + kT * (front(t) - centre) / sigma ** 2)) < 0.03
    gauss_exponent[t] = value

# Attempt frequency rising tenfold across the band
slope = np.log(10) / width
comp = rate_by_integral(10.0, attempt=lambda E: nu * np.exp(slope * (E - 1.1)))
comp *= 10.0 / (g * kT)
assert abs(comp * (1 - slope * kT) - 1) < 3e-3

# Stirred reactor: gas balance integrated numerically
tau_gas = volume / pump
C = area * g * kT * torr_litre / pump
t_purge = tau_gas + C / p_target
t_gas_only = tau_gas * np.log(p_dose / p_target)


def gas_balance(t, p):
    return [(area * rate_by_integral(t) * torr_litre - pump * p[0]) / volume]


gas = solve_ivp(gas_balance, (0, t_purge), [p_dose], method="LSODA",
                t_eval=[1.0, 10.0, t_purge], rtol=1e-8, atol=1e-13)
assert gas.success
p_1, p_10, p_end = gas.y[0]
for t, p in ((1.0, p_1), (10.0, p_10)):
    assert abs(p * (t - tau_gas) / C - 1) < 0.01
assert abs(p_end / p_target - 1) < 0.005

# Plug flow instead of a stirred volume, at 10 s
scale = area * torr_litre / volume
plug_out = scale * quad(lambda u: rate_by_integral(10 - u), 0, tau_gas)[0]
plug_mean = scale * quad(lambda u: (1 - u / tau_gas) * rate_by_integral(10 - u),
                         0, tau_gas)[0]
assert abs(plug_out / p_10 - 1) < 0.01 and abs(plug_mean / p_10 - 0.5) < 0.01
gap = 2 * volume * 1000 / area               # cm, flat channel with two walls
peclet = (area / 2) / (tau_gas * diffusivity)  # square plates, along the flow
t_cross = gap ** 2 / (np.pi ** 2 * diffusivity)

# Readsorption on empty sites, stirred gas in quasi-steady balance
speed = np.sqrt(8 * const.k * T / (np.pi * mass))
wall_conductance = speed / 4 * 0.1           # L/s per cm2
cells = 240
E_cell = E_lo + (np.arange(cells) + 0.5) * width / cells
k_cell = nu * np.exp(-E_cell / kT)


def net_rate(theta, R):
    return N0 * np.mean(k_cell * theta) / (1 + R * np.mean(1 - theta))


def readsorption_ratios(R):
    def change(t, theta):
        return -k_cell * theta + R * net_rate(theta, R) / N0 * (1 - theta)
    times = np.array([1.0, 10.0, 100.0])
    sol = solve_ivp(change, (0, 100.0), np.ones(cells), method="BDF",
                    t_eval=times, rtol=1e-6, atol=1e-10)
    assert sol.success
    return [net_rate(sol.y[:, i], R) * times[i] / (g * kT) for i in range(3)]


readsorbed = []
for sticking in (1e-4, 1e-2, 1.0):
    R = area * sticking * wall_conductance / pump
    ratios = readsorption_ratios(R)
    assert abs(ratios[2] - 1) < 0.03 and abs(ratios[1] - 1) < 0.10
    readsorbed.append((sticking, R, ratios))

# Incomplete filling after a long soak at the dose pressure, sticking 1e-4
flux = p_dose * torr / (const.k * T) * speed / 4 * 1e-4   # per cm2 per s
fill = 1e-4 * flux / N0


def soaked_density(E):
    return g * fill / (fill + nu * np.exp(-E / kT))


soaked = [rate_by_integral(t, density=soaked_density) * t / (g * kT)
          for t in (1.0, 10.0)]
assert soaked[0] < soaked[1] < 1 and soaked[1] > 0.97

# Very fast hopping: sites in mutual equilibrium share one y; the occupation
# 1/(1 + k y) differs from site to site through k
E, w = energy_grid(E_lo, E_hi)
k = nu * np.exp(-E / kT)
y = np.geomspace(1e-4 / k_lo, 1e4, 4000)
theta = 1 / (1 + np.outer(y, k))
N_hop, q_hop = theta @ (w * g), theta @ (w * g * k)
steps = -np.diff(N_hop) * 0.5 * (1 / q_hop[1:] + 1 / q_hop[:-1])
t_hop = (N0 - N_hop[0]) / q_hop[0] + np.concatenate(([0.0], np.cumsum(steps)))
hopping = np.interp(10.0, t_hop, q_hop * t_hop / (g * kT))
assert 1.0 < hopping < 1.2

sccm = pump * p_total / torr_litre * const.k * 273.15 / const.atm * 6e7
print(f"Wall temperature: {T:.0f} K; kT: {kT:.5f} eV")
print(f"Attempt frequency: {nu:.1e} 1/s")
print(f"Energy band: {E_lo:.2f} to {E_hi:.2f} eV; width/kT: {width/kT:.2f}")
print(f"Sites: {N0:.2e} 1/cm2; density g: {g:.3e} 1/(cm2 eV)")
print(f"Shortest lifetime: {tau_short:.3e} s")
print(f"Longest lifetime: {tau_long:.3e} s")
print(f"1% window, start: {t_open:.3e} s; end: {t_close:.1f} s")
print(f"1% window, decades: {np.log10(t_close/t_open):.2f}")
print(f"Largest deviation found in window: {100*worst:.3f} %")
print(f"Width guaranteeing one decade at 1%: {width_decade:.3f} eV")
print(f"Same width divided by kT: {width_decade/kT:.2f}")
print(f"Peak t*q/(g kT) for width kT: {peak_narrow:.3f}")
print(f"Initial rate q(0): {q_start:.3e} 1/(cm2 s)")
for t in (1.0, 10.0, 100.0):
    q = rate_by_integral(t)
    print(f"q({t:.0f} s): {q:.3e} 1/(cm2 s) = {q*torr_litre:.3e} Torr L/(s cm2)")
for t in (1.0, 100.0, tau_long):
    print(f"Local exponent at {t:.4g} s: {exponent_by_difference(t):.4f}")
print(f"q(4 tau_long)/q(3 tau_long): {late_ratio:.4f}")
print(f"q(10 s)/q(1 s), band: {fall_band:.4f}")
print(f"q(10 s)/q(1 s), one energy of lifetime 1 s: {fall_single:.3e}")
for t in (1.0, 10.0, 100.0):
    print(f"At {t:.0f} s: front {front(t):.4f} eV, "
          f"coverage left {coverage_by_integral(t)/N0:.4f} of N0")
print(f"Released from 1 to 10 s: {released:.3e} 1/cm2")
print(f"Wall area: {area:.0f} cm2; volume: {volume:.1f} L; pump: {pump:.0f} L/s")
print(f"Total pressure: {p_total:.1f} Torr; carrier flow: {sccm:.0f} sccm")
print(f"Gas residence time: {tau_gas:.3f} s; C: {C:.3e} Torr s")
print(f"Water pressure at 1 s: {p_1:.3e} Torr; at 10 s: {p_10:.3e} Torr")
print(f"Initial water pressure: {p_dose:.1f} Torr; target: {p_target:.0e} Torr")
print(f"Purge time with wall release: {t_purge:.2f} s")
print(f"Purge time for initial gas alone: {t_gas_only:.3f} s")
print(f"Pressure at computed purge time: {p_end:.4e} Torr")
print(f"Mean water speed: {speed:.1f} m/s")
print(f"Wall impingement: {wall_conductance:.2f} L/(s cm2)")
print("Readsorption: t*q/(g kT) at 1, 10, 100 s")
for sticking, R, r in readsorbed:
    print(f"  sticking {sticking:.0e}, R {R:.3g}: {r[0]:.3f}, {r[1]:.3f}, {r[2]:.3f}")
print(f"Soak filling rate (sticking 1e-4): {fill:.2f} 1/s")
print(f"After soak, t*q/(g kT) at 1 s: {soaked[0]:.3f}; at 10 s: {soaked[1]:.3f}")
print(f"Very fast hopping, t*q/(g kT) at 10 s: {hopping:.3f}")
print(f"Gaussian density: centre {centre:.2f} eV, sigma {sigma:.2f} eV")
print(f"  exponent at 1 s: {gauss_exponent[1.0]:.3f}; "
      f"at 100 s: {gauss_exponent[100.0]:.3f}")
print(f"Tenfold rise of nu over band, t*q/(g kT) at 10 s: {comp:.3f}")
print(f"Rough diffusivity: {diffusivity:.0f} cm2/s; channel gap: {gap:.1f} cm")
print(f"Cross-channel diffusion time: {t_cross:.2e} s; Peclet: {peclet:.1f}")
print(f"Plug flow at 10 s: outlet {plug_out:.3e}, mean {plug_mean:.3e} Torr")
print("success")
```

Printed output:

```
Wall temperature: 400 K; kT: 0.03447 eV
Attempt frequency: 1.0e+13 1/s
Energy band: 0.80 to 1.40 eV; width/kT: 17.41
Sites: 6.00e+14 1/cm2; density g: 1.000e+15 1/(cm2 eV)
Shortest lifetime: 1.201e-03 s
Longest lifetime: 4.357e+04 s
1% window, start: 6.363e-03 s; end: 217.9 s
1% window, decades: 4.53
Largest deviation found in window: 0.500 %
Width guaranteeing one decade at 1%: 0.319 eV
Same width divided by kT: 9.27
Peak t*q/(g kT) for width kT: 0.353
Initial rate q(0): 2.870e+16 1/(cm2 s)
q(1 s): 3.447e+13 1/(cm2 s) = 1.428e-06 Torr L/(s cm2)
q(10 s): 3.446e+12 1/(cm2 s) = 1.427e-07 Torr L/(s cm2)
q(100 s): 3.439e+11 1/(cm2 s) = 1.425e-08 Torr L/(s cm2)
Local exponent at 1 s: 1.0000
Local exponent at 100 s: 1.0023
Local exponent at 4.357e+04 s: 2.0000
q(4 tau_long)/q(3 tau_long): 0.2759
q(10 s)/q(1 s), band: 0.1000
q(10 s)/q(1 s), one energy of lifetime 1 s: 1.234e-04
At 1 s: front 1.0517 eV, coverage left 0.5805 of N0
At 10 s: front 1.1311 eV, coverage left 0.4483 of N0
At 100 s: front 1.2104 eV, coverage left 0.3161 of N0
Released from 1 to 10 s: 7.936e+13 1/cm2
Wall area: 2000 cm2; volume: 1.0 L; pump: 20 L/s
Total pressure: 1.0 Torr; carrier flow: 1078 sccm
Gas residence time: 0.050 s; C: 1.428e-04 Torr s
Water pressure at 1 s: 1.508e-04 Torr; at 10 s: 1.435e-05 Torr
Initial water pressure: 0.1 Torr; target: 1e-05 Torr
Purge time with wall release: 14.33 s
Purge time for initial gas alone: 0.461 s
Pressure at computed purge time: 9.9968e-06 Torr
Mean water speed: 685.6 m/s
Wall impingement: 17.14 L/(s cm2)
Readsorption: t*q/(g kT) at 1, 10, 100 s
  sticking 1e-04, R 0.171: 1.000, 1.000, 0.998
  sticking 1e-02, R 17.1: 0.994, 0.999, 0.999
  sticking 1e+00, R 1.71e+03: 0.774, 0.950, 0.992
Soak filling rate (sticking 1e-4): 6.90 1/s
After soak, t*q/(g kT) at 1 s: 0.885; at 10 s: 0.986
Very fast hopping, t*q/(g kT) at 10 s: 1.109
Gaussian density: centre 1.10 eV, sigma 0.15 eV
  exponent at 1 s: 0.929; at 100 s: 1.155
Tenfold rise of nu over band, t*q/(g kT) at 10 s: 1.152
Rough diffusivity: 300 cm2/s; channel gap: 1.0 cm
Cross-channel diffusion time: 3.38e-04 s; Peclet: 66.7
Plug flow at 10 s: outlet 1.431e-05, mean 7.149e-06 Torr
success
```
